# Why the modal gain factor of a slab can exceed one: verification in Python

```python
"""
Result under test: a TE mode of a slab whose core has bulk intensity gain g
grows at the rate G*g, with G = (n1/neff)*P and P the core power fraction.
G is not a fraction and can exceed one.

Symbols: n1, n2 core and cladding index; d = 2a core thickness (nm);
k0 vacuum wavenumber (1/nm); neff effective index;
u = a*sqrt(k0^2 n1^2 - beta^2), w = a*sqrt(beta^2 - k0^2 n2^2);
R^2 = u^2 + w^2; s = u^2/R^2. Fields vary as exp(i beta z - i omega t),
so a negative imaginary index means gain. Only the mode TE0 is treated.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar


def solve_mode(n1, n2, d, lam):
    """Solve u sin u = w cos u for TE0; the indices may be complex."""
    ka = np.pi * d / lam
    r_real = ka * np.sqrt(np.real(n1)**2 - np.real(n2)**2)

    def real_equation(u):
        w = np.sqrt(max(r_real**2 - u**2, 0.0))
        return u * np.sin(u) - w * np.cos(u)

    u = complex(brentq(real_equation, 0.0, min(r_real, np.pi / 2),
                       xtol=1e-14))
    r_squared = ka**2 * (n1**2 - n2**2)
    for _ in range(60):
        w = np.sqrt(r_squared - u**2 + 0j)
        value = u * np.sin(u) - w * np.cos(u)
        slope = (np.sin(u) + u * np.cos(u) + u / w * np.cos(u)
                 + w * np.sin(u))
        step = value / slope
        u -= step
        if abs(step) < 1e-16:
            break
    assert abs(step) < 1e-12
    w = np.sqrt(r_squared - u**2 + 0j)
    assert w.real > 0
    return np.sqrt(n1**2 - (u / ka)**2 + 0j), u, w


def power_fraction_quadrature(u, w):
    """Core share of |E|^2 by integration, x in units of a."""
    core = quad(lambda x: abs(np.cos(u * x))**2, 0, 1, epsabs=1e-12)[0]
    edge = abs(np.cos(u))**2
    clad = quad(lambda x: edge * np.exp(-2 * w.real * (x - 1)),
                1, 1 + 20 / w.real, epsabs=1e-12)[0]
    return core / (core + clad)


def formula_factor(n1, n2, d, lam):
    """G and P from the closed form, lossless mode."""
    neff, u, w = solve_mode(n1, n2, d, lam)
    u, w = u.real, w.real
    fraction = 1 - u**2 / (u**2 + w**2) / (1 + w)
    return n1 / neff.real * fraction, fraction


def direct_factor(n1, n2, d, lam, step=1e-6):
    """Modal growth over bulk growth, from the complex mode itself."""
    return solve_mode(n1 - 1j * step, n2, d, lam)[0].imag / (-step)


def grid_index(n1, n2, d, lam, cells):
    """neff from a finite-difference eigenvalue problem on half the slab."""
    h = d / 2 / cells
    total = 9 * cells
    k0 = 2 * np.pi / lam
    eps = np.where(np.arange(total) < cells, n1**2, n2**2)
    diagonal = k0**2 * eps - 2 / h**2
    diagonal[0] += 1 / h**2  # even field at the centre
    off = np.full(total - 1, 1 / h**2)
    top = eigh_tridiagonal(diagonal, off, eigvals_only=True, select='i',
                           select_range=(total - 1, total - 1))[0]
    return np.sqrt(top) / k0


def grid_factor(n1, n2, d, lam, cells, dn=1e-3):
    return (grid_index(n1 + dn, n2, d, lam, cells)
            - grid_index(n1 - dn, n2, d, lam, cells)) / (2 * dn)


thickness = 220.0
bulk_per_cm = 10.0
bulk_per_nm = bulk_per_cm * 1e-7
cases = {1310.0: (3.50, 1.45), 1550.0: (3.48, 1.44)}
factors = {}
print(f"core thickness = {thickness:.0f} nm")
print(f"bulk gain or loss coefficient = {bulk_per_cm:.1f} 1/cm")

for lam, (n1, n2) in cases.items():
    k0 = 2 * np.pi / lam
    neff, u, w = solve_mode(n1, n2, thickness, lam)
    neff, u, w = neff.real, u.real, w.real
    G, P = formula_factor(n1, n2, thickness, lam)
    factors[lam] = G
    assert abs(P - power_fraction_quadrature(u, w)) < 1e-9

    # modal coefficient from the complex mode, for gain and for loss
    modal = {}
    for sign in (1, -1):
        core_index = n1 - 1j * sign * bulk_per_nm / (2 * k0)
        root = solve_mode(core_index, n2, thickness, lam)[0]
        modal[sign] = -2 * k0 * root.imag * 1e7
        assert abs(modal[sign] / (sign * bulk_per_cm) - G) < 1e-6
    weak_error = abs(modal[1] / bulk_per_cm - G)

    # index derivative on two meshes
    coarse = grid_factor(n1, n2, thickness, lam, 150)
    fine = grid_factor(n1, n2, thickness, lam, 300)
    assert abs(fine - G) < 1e-4 and abs(fine - coarse) < 3e-4

    # gain or loss placed in the cladding instead
    clad_G = solve_mode(n1, n2 - 1e-6j, thickness, lam)[0].imag / (-1e-6)
    assert abs(clad_G - n2 / neff * (1 - P)) < 1e-7
    assert clad_G < 1 - P

    # group index with constant indices, and electric energy share
    rel = 1e-4
    up = solve_mode(n1, n2, thickness, lam / (1 + rel))[0].real
    down = solve_mode(n1, n2, thickness, lam / (1 - rel))[0].real
    group = ((1 + rel) * up - (1 - rel) * down) / (2 * rel)
    energy = n1**2 * P / (n1**2 * P + n2**2 * (1 - P))
    assert abs(group / n1 * energy - G) < 1e-6

    # thickness at which G = 1, found from the complex mode
    cross = brentq(lambda t: direct_factor(n1, n2, t, lam) - 1, 100, 400)
    _, uc, wc = solve_mode(n1, n2, cross, lam)
    uc, wc = uc.real, wc.real
    sc = uc**2 / (uc**2 + wc**2)
    contrast = 1 - n2**2 / n1**2
    assert abs(2 / (1 + wc) - sc / (1 + wc)**2 - contrast) < 1e-6
    s = u**2 / (u**2 + w**2)
    limit = 2 / (1 + w) - s / (1 + w)**2
    assert (contrast > limit) == (direct_factor(n1, n2, thickness, lam) > 1)

    best = minimize_scalar(lambda t: -formula_factor(n1, n2, t, lam)[0],
                           bounds=(150, 1000), method='bounded')
    cutoff = lam / (2 * np.sqrt(n1**2 - n2**2))

    print(f"--- wavelength = {lam:.0f} nm, n1 = {n1:.2f}, n2 = {n2:.2f}")
    print(f"u = {u:.4f}, w = {w:.4f}, s = {s:.4f}")
    print(f"effective index neff = {neff:.4f}")
    print(f"index ratio n1/neff = {n1 / neff:.4f}")
    print(f"core power fraction P = {P:.4f}")
    print(f"modal gain factor G = {G:.4f}")
    print(f"G from finest mesh = {fine:.6f}, "
          f"shift on halving mesh = {fine - coarse:.1e}")
    print(f"criterion: D = {contrast:.4f}, must exceed {limit:.4f}")
    print(f"modal coefficient from complex mode = {modal[1]:.3f} 1/cm")
    print(f"the same in decibels = {modal[1] * 10 / np.log(10):.2f} dB/cm")
    print(f"coefficient if P were used = {P * bulk_per_cm:.3f} 1/cm")
    print(f"P is too small by = {100 * (1 - P / G):.1f} % of G")
    print(f"cladding factor = {clad_G:.4f}, "
          f"cladding power fraction = {1 - P:.4f}")
    print(f"group index (constant indices) = {group:.4f}, "
          f"core electric energy share = {energy:.4f}")
    print(f"thickness where G = 1: {cross:.1f} nm")
    print(f"largest G = {-best.fun:.4f} at thickness {best.x:.0f} nm")
    print(f"TE1 guided above thickness = {cutoff:.1f} nm")
    print(f"weak-gain error in G = {weak_error:.1e}")

assert factors[1310.0] > 1 > factors[1550.0]

# exact identity at very strong gain, with the true complex field
lam = 1310.0
n1, n2 = cases[lam]
strong = n1 - 0.3j
root, us, ws = solve_mode(strong, n2, thickness, lam)
strong_ratio = root.imag / strong.imag
strong_identity = n1 / root.real * power_fraction_quadrature(us, ws)
assert abs(strong_ratio - strong_identity) < 1e-8
print("--- very strong gain, core index imaginary part = "
      f"{strong.imag:.1f}")
print(f"growth ratio = {strong_ratio:.5f}, "
      f"exact identity = {strong_identity:.5f}")

# thick slabs: G tends to one from above at high and at low contrast
print("--- thick slabs at 1310 nm")
for core, clad, t in ((3.50, 1.45, 4000.0), (3.50, 3.40, 60000.0)):
    excess = direct_factor(core, clad, t, lam) - 1
    _, ut, wt = solve_mode(core, clad, t, lam)
    ut, wt = ut.real, wt.real
    st = ut**2 / (ut**2 + wt**2)
    estimate = st * ((1 - clad**2 / core**2) / 2 - 1 / (1 + wt))
    assert excess > 0 and abs(excess / estimate - 1) < 0.05
    print(f"n2 = {clad:.2f}, d = {t:.0f} nm: G - 1 = {excess:.2e}, "
          f"estimate = {estimate:.2e}")

# size of neglected effects at 1310 nm, from rough typical inputs
G = factors[lam]
neff, u, w = solve_mode(n1, n2, thickness, lam)
k0 = 2 * np.pi / lam
thin_shift = direct_factor(n1, n2, thickness - 5, lam) - G
heating, thermo_optic = 50.0, 2e-4
hot_shift = direct_factor(n1 + heating * thermo_optic, n2,
                          thickness, lam) - G
stripe_nm = 10000.0
stripe_index = np.sqrt(neff.real**2 - (np.pi / (k0 * stripe_nm))**2)
stripe_shift = G * (neff.real / stripe_index - 1)
oxide_nm = 2000.0
leak = np.exp(-2 * w.real / (thickness / 2) * oxide_nm)
power_w, two_photon_cm_per_w = 1e-3, 1e-9
intensity = power_w / (stripe_nm * thickness * 1e-14)
two_photon = two_photon_cm_per_w * intensity
assert abs(thin_shift) + abs(hot_shift) + abs(stripe_shift) < G - 1
print("--- neglected effects at 1310 nm (rough inputs)")
print(f"G shift, core 5 nm thinner = {thin_shift:.5f}")
print(f"G shift, heating by {heating:.0f} K at "
      f"{thermo_optic:.0e} 1/K = {hot_shift:.5f}")
print(f"G shift, stripe {stripe_nm:.0f} nm wide = {stripe_shift:.5f}")
print(f"intensity decay across {oxide_nm:.0f} nm oxide = {leak:.1e}")
print(f"two-photon loss at {power_w * 1e3:.0f} mW, "
      f"{two_photon_cm_per_w:.0e} cm/W = {two_photon:.1e} 1/cm")

print("tests ok")
```

Running it gives:

```
core thickness = 220 nm
bulk gain or loss coefficient = 10.0 1/cm
--- wavelength = 1310 nm, n1 = 3.50, n2 = 1.45
u = 0.9616, w = 1.3784, s = 0.3274
effective index neff = 2.9879
index ratio n1/neff = 1.1714
core power fraction P = 0.8623
modal gain factor G = 1.0101
G from finest mesh = 1.010131, shift on halving mesh = -2.5e-06
criterion: D = 0.8284, must exceed 0.7830
modal coefficient from complex mode = 10.101 1/cm
the same in decibels = 43.87 dB/cm
coefficient if P were used = 8.623 1/cm
P is too small by = 14.6 % of G
cladding factor = 0.0668, cladding power fraction = 0.1377
group index (constant indices) = 3.6323, core electric energy share = 0.9733
thickness where G = 1: 199.7 nm
largest G = 1.0270 at thickness 350 nm
TE1 guided above thickness = 205.6 nm
weak-gain error in G = 1.6e-10
--- wavelength = 1550 nm, n1 = 3.48, n2 = 1.44
u = 0.8896, w = 1.0974, s = 0.3966
effective index neff = 2.8514
index ratio n1/neff = 1.2205
core power fraction P = 0.8109
modal gain factor G = 0.9897
G from finest mesh = 0.989715, shift on halving mesh = -2.7e-06
criterion: D = 0.8288, must exceed 0.8634
modal coefficient from complex mode = 9.897 1/cm
the same in decibels = 42.98 dB/cm
coefficient if P were used = 8.109 1/cm
P is too small by = 18.1 % of G
cladding factor = 0.0955, cladding power fraction = 0.1891
group index (constant indices) = 3.5817, core electric energy share = 0.9616
thickness where G = 1: 237.4 nm
largest G = 1.0270 at thickness 416 nm
TE1 guided above thickness = 244.6 nm
weak-gain error in G = 3.0e-10
--- very strong gain, core index imaginary part = -0.3
growth ratio = 1.01145, exact identity = 1.01145
--- thick slabs at 1310 nm
n2 = 1.45, d = 4000 nm: G - 1 = 9.49e-04, estimate = 9.48e-04
n2 = 3.40, d = 60000 nm: G - 1 = 3.37e-06, estimate = 3.37e-06
--- neglected effects at 1310 nm (rough inputs)
G shift, core 5 nm thinner = -0.00212
G shift, heating by 50 K at 2e-04 1/K = 0.00052
G shift, stripe 10000 nm wide = 0.00024
intensity decay across 2000 nm oxide = 1.7e-22
two-photon loss at 1 mW, 1e-09 cm/W = 4.5e-05 1/cm
tests ok
```
